# Hamming distance and min-entropy of a biased resistive-memory fingerprint: test program

```python
# Result under test: independent fingerprint bits with P(1) = p = 0.6 have
# expected fractional inter-chip Hamming distance 2 p (1-p) = 0.48 and
# min-entropy -log2(max(p, 1-p)) = 0.737 bit per cell.
# A cell of resistance R reads 1 when R < R_ref; ln R is normal with spread
# sigma. z_ref = ln(R_ref/R_median)/sigma is the reduced reference level.
from fractions import Fraction
from itertools import product
from math import comb, log, log2, sqrt, exp, pi, ceil
import numpy as np
from scipy import constants
from scipy.integrate import quad
from scipy.special import logsumexp
from scipy.stats import norm, multivariate_normal

rng = np.random.default_rng(12345)


def enumerate_strings(biases):
    """Distance distribution, string probabilities, from all strings."""
    n = len(biases)
    strings = list(product((0, 1), repeat=n))
    probs = []
    for s in strings:
        w = 1
        for bit, b in zip(s, biases):
            w = w * (b if bit else 1 - b)
        probs.append(w)
    dist = [0] * (n + 1)
    for s, ps in zip(strings, probs):
        for t, pt in zip(strings, probs):
            dist[sum(x != y for x, y in zip(s, t))] += ps * pt
    return dist, strings, probs


def cell_entropy(b):
    return -np.log2(np.maximum(b, 1 - b))


# ---- main result against exact enumeration of five-cell chips
p_exact = Fraction(3, 5)
d_exact = 2 * p_exact * (1 - p_exact)
p, d = float(p_exact), float(d_exact)
h_min = -log2(max(p, 1 - p))
h_shannon = -p * log2(p) - (1 - p) * log2(1 - p)
m = 5
dist, strings, probs = enumerate_strings([p_exact] * m)
assert sum(k * w for k, w in enumerate(dist)) / m == d_exact
for k in range(m + 1):
    assert dist[k] == comb(m, k) * d_exact**k * (1 - d_exact)**(m - k)
best = max(range(len(probs)), key=lambda i: probs[i])
assert strings[best] == (1,) * m
assert abs(-log2(probs[best]) / m - h_min) < 1e-12
shannon_enum = -sum(float(w) * log2(w) for w in probs) / m
assert abs(shannon_enum - h_shannon) < 1e-12
assert abs(d - 0.48) < 1e-12 and abs(h_min - 0.74) < 0.005

# ---- unequal biases: distance, additivity and entropy bounds
for trial in range(40):
    b = rng.uniform(0, 1, 4)
    dist, strings, probs = enumerate_strings(list(b))
    d_enum = sum(k * w for k, w in enumerate(dist)) / 4
    h_enum = -log2(max(probs)) / 4
    assert abs(d_enum - 2 * b.mean() * (1 - b.mean()) + 2 * b.var()) < 1e-12
    assert abs(h_enum - cell_entropy(b).mean()) < 1e-12
    lower = -log2((1 + sqrt(1 - 2 * d_enum)) / 2)
    assert lower - 1e-12 <= h_enum <= 2 * d_enum + 1e-12
h_lower = -log2((1 + sqrt(1 - 2 * d)) / 2)
assert abs(h_lower - h_min) < 1e-12
mixture = np.array([0.5] * 96 + [1.0] * 4)
d_mixture = np.mean(2 * mixture * (1 - mixture))
h_mixture = cell_entropy(mixture).mean()
assert abs(d_mixture - d) < 1e-12 and abs(h_mixture - 2 * d) < 1e-12

# ---- resistive array: reference level and resistance density
n_cells = 256
R_median, sigma, V_read = 100.0, 0.5, 0.1       # kohm, 1, V
z_ref = norm.ppf(p)
R_ref = R_median * exp(sigma * z_ref)
I_ref = V_read / (R_ref * 1e3) * 1e6            # microampere
I_median = V_read / (R_median * 1e3) * 1e6


def density(R, median):
    u = log(R / median) / sigma
    return exp(-u * u / 2) / (R * sigma * sqrt(2 * pi))


p_quad = quad(density, 1e-3, R_ref, args=(R_median,), points=[50.0])[0]
assert abs(p_quad - p) < 1e-7

# ---- simulated chips, compared in disjoint pairs
n_pairs = 2000
R = R_median * np.exp(sigma * rng.standard_normal((2, n_pairs, n_cells)))
bits = R < R_ref
pair_d = (bits[0] != bits[1]).mean(axis=1)
sd_pair = sqrt(d * (1 - d) / n_cells)
assert abs(pair_d.mean() - d) < 5 * sd_pair / sqrt(n_pairs)
assert abs(pair_d.std(ddof=1) / sd_pair - 1) < 0.08  # five standard errors
total_h = n_cells * h_min
cells_128 = ceil(128 / h_min)
assert p_exact**cells_128 <= Fraction(1, 2**128) < p_exact**(cells_128 - 1)

# ---- neglected effect: read noise
noise = 0.05
s = noise / sigma
flip = quad(lambda x: norm.pdf(x) * norm.cdf(-abs(x - z_ref) / s),
            z_ref - 2, z_ref + 2, points=[z_ref])[0]
reread = R * np.exp(noise * rng.standard_normal(R.shape)) < R_ref
assert abs((reread != bits).mean() - flip) < 1e-3
assert abs(norm.pdf(z_ref) * s * sqrt(2 / pi) / flip - 1) < 0.02

# ---- neglected effect: resistance shift common to one chip
shift_spread = 0.05
share = (shift_spread / sigma)**2       # total spread stays equal to sigma
c = np.linspace(-20, 20, 8001)


def log_string_probability(k, n, r):
    """Log probability of one given string with k ones among n cells."""
    u = (z_ref - sqrt(r) * c) / sqrt(1 - r)
    terms = norm.logpdf(c) + k * norm.logcdf(u) + (n - k) * norm.logsf(u)
    return logsumexp(terms) + log(c[1] - c[0])


for r in (share, 0.3):
    pair_ones = multivariate_normal.cdf([z_ref, z_ref], mean=[0, 0],
                                        cov=[[1, r], [r, 1]])
    assert abs(exp(log_string_probability(2, 2, r)) - pair_ones) < 1e-6
    assert abs(exp(log_string_probability(1, 1, r)) - p) < 1e-9
log_p = np.array([log_string_probability(k, n_cells, share)
                  for k in range(n_cells + 1)])
log_counts = np.array([log(comb(n_cells, k)) for k in range(n_cells + 1)])
assert abs(logsumexp(log_p + log_counts)) < 1e-8
assert log_p.argmax() == n_cells
h_common = -log_p.max() / log(2)
assert h_common < total_h
p_known = norm.cdf((z_ref + 2 * sqrt(share)) / sqrt(1 - share))
h_known = cell_entropy(p_known)

# strong shift: independent chips keep the distance, a shared shift lowers it
r = 0.3
g = rng.standard_normal((2, 20000, 32))
own = rng.standard_normal((2, 20000, 1))
b_own = sqrt(1 - r) * g + sqrt(r) * own < z_ref
b_shared = sqrt(1 - r) * g + sqrt(r) * own[:1] < z_ref
d_own = (b_own[0] != b_own[1]).mean(axis=1)
d_shared = (b_shared[0] != b_shared[1]).mean(axis=1)
error = d_own.std() / sqrt(len(d_own))
assert abs(d_own.mean() - d) < 5 * error
assert d_shared.mean() < d - 10 * error

# ---- neglected effect: the same gradient of ln R on every chip
gradient = 0.1
p_cells = norm.cdf(z_ref - np.linspace(-gradient, gradient, n_cells) / sigma)
d_gradient = np.mean(2 * p_cells * (1 - p_cells))
h_gradient = cell_entropy(p_cells).mean()
R_grad = R * np.exp(np.linspace(-gradient, gradient, n_cells))
b_grad = R_grad < R_ref
d_grad_sim = (b_grad[0] != b_grad[1]).mean()
assert abs(d_grad_sim - d_gradient) < 5 * sd_pair / sqrt(n_pairs)

# ---- neglected effect: heating with a fixed reference
E_act, T_cold, T_hot = 0.05, 300.0, 358.0
k_eV = constants.k / constants.e
log_shift = E_act / k_eV * (1 / T_hot - 1 / T_cold)
R_hot = R_median * exp(log_shift)
p_hot = norm.cdf(z_ref - log_shift / sigma)
p_hot_quad = quad(density, 1e-3, R_ref, args=(R_hot,), points=[50.0])[0]
assert abs(p_hot_quad - p_hot) < 1e-7
flip_hot = p_hot - p
hot_bits = R * exp(log_shift) < R_ref
assert abs((hot_bits != bits).mean() - flip_hot) < 0.0025
d_hot = 2 * p_hot * (1 - p_hot)
assert abs((hot_bits[0] != hot_bits[1]).mean() - d_hot) < 0.0035
h_hot = cell_entropy(p_hot)

# ---- numbers for the text
print(f"probability of a one p: {p:.2f}")
print(f"expected fractional distance: {d:.4f}")
print(f"min-entropy: {h_min:.4f} bit per cell")
print(f"Shannon entropy: {h_shannon:.4f} bit per cell")
print(f"entropy bounds at this distance: {h_lower:.4f} to {2*d:.4f} bit/cell")
print(f"96% fair + 4% stuck: distance {d_mixture:.4f}, "
      f"min-entropy {h_mixture:.4f} bit/cell")
print(f"cells per chip: {n_cells}")
print(f"median resistance: {R_median:.1f} kohm; spread of ln R: {sigma:.2f}")
print(f"read voltage: {V_read:.2f} V")
print(f"reduced reference level z_ref: {z_ref:.4f}")
print(f"reference resistance: {R_ref:.2f} kohm")
print(f"reference error above median: {100*(R_ref/R_median-1):.2f} %")
print(f"reference current: {I_ref:.4f} uA; at median R: {I_median:.4f} uA")
print(f"expected differing cells: {n_cells*d:.2f}")
print(f"standard deviation of differing cells: {n_cells*sd_pair:.2f}")
print(f"standard deviation of fractional distance: {sd_pair:.4f}")
print(f"simulated mean distance: {pair_d.mean():.4f} ({n_pairs} pairs)")
print(f"simulated standard deviation: {pair_d.std(ddof=1):.4f}")
print(f"total min-entropy: {total_h:.2f} bit")
print(f"cells needed for 128 bit: {cells_128}")
print(f"read noise in ln R: {noise:.2f}; flipped bits: {100*flip:.2f} %")
print(f"chip-wide shift spread in ln R: {shift_spread:.2f}")
print(f"share of variance common to a chip: {share:.4f}")
print(f"total min-entropy with chip-wide shift: {h_common:.1f} bit")
print(f"the same per cell: {h_common/n_cells:.3f} bit")
print(f"chip known to be 2 sd low in R: p {p_known:.4f}, "
      f"min-entropy {h_known:.4f} bit/cell")
print(f"stress test, common variance share: {r:.2f}")
print(f"  distance, shift independent per chip: {d_own.mean():.4f}")
print(f"  distance, shift shared by both chips: {d_shared.mean():.4f}")
print(f"gradient of ln R: +/-{gradient:.2f}; distance {d_gradient:.4f}, "
      f"min-entropy {h_gradient:.4f} bit/cell")
print(f"activation energy: {E_act:.3f} eV; {T_cold:.0f} K to {T_hot:.0f} K")
print(f"shift of ln R on heating: {log_shift:.4f}")
print(f"hot median resistance: {R_hot:.2f} kohm")
print(f"hot probability of a one: {p_hot:.4f}")
print(f"bits flipped by heating: {100*flip_hot:.2f} %")
print(f"hot distance: {d_hot:.4f}; hot min-entropy: {h_hot:.4f} bit/cell")
print("success")
```

Output:

```
probability of a one p: 0.60
expected fractional distance: 0.4800
min-entropy: 0.7370 bit per cell
Shannon entropy: 0.9710 bit per cell
entropy bounds at this distance: 0.7370 to 0.9600 bit/cell
96% fair + 4% stuck: distance 0.4800, min-entropy 0.9600 bit/cell
cells per chip: 256
median resistance: 100.0 kohm; spread of ln R: 0.50
read voltage: 0.10 V
reduced reference level z_ref: 0.2533
reference resistance: 113.50 kohm
reference error above median: 13.50 %
reference current: 0.8810 uA; at median R: 1.0000 uA
expected differing cells: 122.88
standard deviation of differing cells: 7.99
standard deviation of fractional distance: 0.0312
simulated mean distance: 0.4803 (2000 pairs)
simulated standard deviation: 0.0308
total min-entropy: 188.66 bit
cells needed for 128 bit: 174
read noise in ln R: 0.05; flipped bits: 3.07 %
chip-wide shift spread in ln R: 0.05
share of variance common to a chip: 0.0100
total min-entropy with chip-wide shift: 104.0 bit
the same per cell: 0.406 bit
chip known to be 2 sd low in R: p 0.6757, min-entropy 0.5656 bit/cell
stress test, common variance share: 0.30
  distance, shift independent per chip: 0.4789
  distance, shift shared by both chips: 0.3877
gradient of ln R: +/-0.10; distance 0.4763, min-entropy 0.7426 bit/cell
activation energy: 0.050 eV; 300 K to 358 K
shift of ln R on heating: -0.3133
hot median resistance: 73.10 kohm
hot probability of a one: 0.8106
bits flipped by heating: 21.06 %
hot distance: 0.3071; hot min-entropy: 0.3030 bit/cell
success
```
